\textbf{Premises and conventions}

A Peierls chain has one orbital per site and real nearest-neighbour hoppings
\begin{equation}
t_n=t_0\,e^{a_n},\qquad a_n=(-1)^n\Delta_n ,
\end{equation}
where $\Delta_n$ is the local dimerisation.

\begin{enumerate}
\item The $\Delta_n$ are independent, with one common distribution that is symmetric about zero and confined to $[-w,w]$. Hence the $a_n$ are also independent and identically distributed, with mean zero and variance $s^2=\mathrm{Var}(\ln t)>0$.
\item Energies are measured in units of $t_0$, so that $t_n=e^{a_n}$. On-site energies vanish:
\begin{equation}
E\psi_n=t_n\psi_{n+1}+t_{n-1}\psi_{n-1}.
\end{equation}
\item $N(E)$ is the number of states per site below $E$ in the infinite chain, and $\rho=dN/dE$. The growth rate $\gamma(E)$ is the mean logarithmic growth per site of the norm of the transfer-matrix product.
\item For $\rho$ and $\gamma$ (Step 6) it is further assumed that $E\rho(E)$ exists and is non-decreasing on some interval $0<E<E_0$.
\end{enumerate}
The sign $\sim$ means that the ratio of both sides tends to 1.

\textbf{Step 1. The random walk at $E=0$}

At $E=0$ the even sites decouple from the odd ones, and $\psi_{2j}=-(t_{2j-2}/t_{2j-1})\psi_{2j-2}$. Iteration gives
\begin{equation}
\ln\left|\frac{\psi_{2n}}{\psi_0}\right|=\sum_{j=1}^{n}\left(a_{2j-2}-a_{2j-1}\right).
\end{equation}
The $2n$ terms are independent with mean zero, so this is an unbiased random walk whose steps each have variance $s^2$.

\textbf{Step 2. A recursion at imaginary energy}

Let $H_n$ be the Hamiltonian of sites $1,\dots,n$ and $0<\eta<1$. Expanding the tridiagonal determinant along its last row and writing $\det(i\eta-H_n)=i^n d_n$ gives
\begin{equation}
d_n=\eta\,d_{n-1}+t_{n-1}^2\,d_{n-2},\qquad d_0=1,\quad d_1=\eta .
\end{equation}
All $d_n$ are positive. Since $d_n=|\det(i\eta-H_n)|=\prod_k(\eta^2+E_k^2)^{1/2}$, and the spectrum is bounded, the convergence of the density of states gives, for the disorder average $\mathbb{E}$,
\begin{equation}
L(\eta)\equiv\lim_{n\to\infty}\frac{\mathbb{E}\ln d_n}{n}=\frac12\int\ln(\eta^2+E^2)\,dN(E).
\label{L}
\end{equation}
Define $X_n=t_{n-1}^2d_{n-2}/d_{n-1}$ for $n\ge2$. Then
\begin{equation}
\frac{d_n}{d_{n-1}}=\eta+X_n,\qquad X_{n+1}=\frac{t_n^2}{\eta+X_n},
\end{equation}
and $X_n$ is independent of $t_n$. From $X_n\le e^{2w}/\eta$ it follows for $n\ge3$ that
\begin{equation}
q_n\equiv\frac{X_n}{\eta}\ \ge\ \frac{e^{-2w}}{\eta^2+e^{2w}}\ \ge\ q_0\equiv\frac{e^{-2w}}{1+e^{2w}} .
\end{equation}

\textbf{Step 3. Two moment identities}

Put $y_n=\ln X_n$ and $f_n=\ln(1+\eta/X_n)>0$. The recursion reads
\begin{equation}
y_{n+1}=2a_n-(y_n+f_n).
\end{equation}
Let $\langle\cdot\rangle$ denote the disorder average, further averaged over sites $n\ge3$ of a chain whose length tends to infinity. At fixed $\eta$ the $y_n$ are bounded, so replacing $y_{n+1}$ by $y_n$, or $y_{n+1}^2$ by $y_n^2$, changes such an average by a boundary term that vanishes in the limit.

\emph{First moment.} The recursion gives $\langle 2y+f\rangle=0$. Since $\ln(d_n/d_{n-1})=y_n+f_n=\frac12(2y_n+f_n)+\frac12f_n$,
\begin{equation}
L(\eta)=\tfrac12\langle f\rangle .
\end{equation}

\emph{Second moment.} As $a_n$ has mean zero and is independent of $X_n$, $\mathbb{E}\,y_{n+1}^2=\mathrm{Var}(2a_n)+\mathbb{E}(y_n+f_n)^2$. Averaging over sites cancels $\langle y^2\rangle$ and leaves
\begin{equation}
\langle f\,(-2y-f)\rangle=4s^2 .
\end{equation}
With $\Lambda=\ln(1/\eta)$ and $y=\ln q-\Lambda$, one has $-2y-f=2\Lambda-\ln[q(1+q)]$. Therefore
\begin{equation}
2\Lambda\langle f\rangle=4s^2+\langle g\rangle,\qquad g(q)=\ln\!\left(1+\frac1q\right)\ln[q(1+q)] .
\label{key}
\end{equation}

\emph{The term $\langle g\rangle$ vanishes as $\eta\to0$.} On $[q_0,\infty)$ the function $g$ is continuous and tends to zero at infinity, so $|g|\le C$. Equation (\ref{key}) then gives $\langle f\rangle=O(1/\Lambda)$. For any $\varepsilon>0$ choose $K$ such that $|g|\le\varepsilon$ for $q>K$. For $q\le K$, $f\ge\ln(1+1/K)$, so $|g|\le Cf/\ln(1+1/K)$. Hence
\begin{equation}
|\langle g\rangle|\le\varepsilon+\frac{C\,\langle f\rangle}{\ln(1+1/K)}\ \longrightarrow\ \varepsilon .
\end{equation}
Since $\varepsilon$ is arbitrary, $\langle g\rangle\to0$, and
\begin{equation}
L(\eta)\sim\frac{s^2}{\ln(1/\eta)} .
\label{Lasym}
\end{equation}

\textbf{Step 4. From $L(\eta)$ to the density of states}

The change $\psi_n\to(-1)^n\psi_n$ maps $E$ to $-E$, so the spectrum is symmetric. As $\eta\to0$, $L(\eta)\to0$, and monotone convergence in (\ref{L}) gives $\int\ln|E|\,dN=0$. There is thus no finite weight at $E=0$, and $N(0)=\frac12$. Subtract this vanishing integral from (\ref{L}) and define $\nu(E)=N(E)-\frac12$ for $E>0$:
\begin{equation}
L(\eta)=\int_0^\infty\ln\!\left(1+\frac{\eta^2}{E^2}\right)d\nu(E)
=\int_0^\infty\frac{2\eta^2\,\nu(E)}{E(E^2+\eta^2)}\,dE .
\end{equation}
The second form follows by writing the logarithm as an integral from $E$ to infinity and exchanging the order of integration of non-negative terms. With $E=e^{-x}$ and $m(x)=\nu(e^{-x})$,
\begin{equation}
L(e^{-\Lambda})=2\int_{-\infty}^{\infty}m(x)\,K(x-\Lambda)\,dx,\qquad K(u)=\frac{1}{1+e^{-2u}} .
\end{equation}
Here $m$ is non-increasing and $0\le m\le\frac12$.

\textbf{Step 5. Removing the integral}

Fix $\delta>0$ and let $B(x)=K(x-\Lambda)-K(x-(1+\delta)\Lambda)$. Then $B\ge0$, $\int B\,dx=\delta\Lambda$, and (\ref{Lasym}) gives
\begin{equation}
\int m\,B\,dx=\frac{L(e^{-\Lambda})-L(e^{-(1+\delta)\Lambda})}{2}\sim\frac{s^2\delta}{2(1+\delta)\Lambda}.
\label{bump}
\end{equation}

\emph{Upper bound.} The part of $\int B\,dx$ above $(1+\delta)\Lambda$ is at most $\int_0^\infty(1-K)\,du=\frac12\ln2$. Because $m$ is non-increasing, $\int mB\,dx\ge m((1+\delta)\Lambda)\,[\delta\Lambda-\frac12\ln2]$. With $x=(1+\delta)\Lambda$, (\ref{bump}) yields $\limsup x^2m(x)\le(1+\delta)\,s^2/2$.

\emph{Lower bound.} The part $x>\Lambda$ contributes at most $m(\Lambda)\,\delta\Lambda$. For $\Lambda/2<x<\Lambda$ the upper bound gives $m=O(\Lambda^{-2})$, and $\int_{-\infty}^0K\,du=\frac12\ln2$, so this part is $O(\Lambda^{-2})$. For $x<\Lambda/2$, $m\le\frac12$ and $K(u)\le e^{2u}$ bound the contribution by $\frac14e^{-\Lambda}$. Hence $m(\Lambda)\,\delta\Lambda$ is at least the right side of (\ref{bump}) up to $o(1/\Lambda)$, and $\liminf\Lambda^2m(\Lambda)\ge s^2/[2(1+\delta)]$.

Letting $\delta\to0$ gives $m(x)\sim s^2/(2x^2)$. With the symmetry of the spectrum,
\begin{equation}
\boxed{\,N(E)-\frac12\sim\mathrm{sgn}(E)\,\frac{s^2}{2\ln^2|E|}\,,\qquad E\to0\,}
\label{N}
\end{equation}

\textbf{Step 6. Density of states and growth rate}

Let $r(x)=E\rho(E)$ at $E=e^{-x}$, so that $-dm/dx=r$. By premise 4, $r$ is non-increasing at large $x$, whence
\begin{equation}
\delta x\,r((1+\delta)x)\le m(x)-m((1+\delta)x)\le\delta x\,r(x).
\end{equation}
The middle term is asymptotically $\frac{s^2}{2x^2}[1-(1+\delta)^{-2}]$. Dividing by $\delta x$ and then letting $\delta\to0$ gives $r(x)\sim s^2/x^3$, that is,
\begin{equation}
\boxed{\,\rho(E)\sim\frac{s^2}{|E|\,\bigl|\ln|E|\bigr|^3}\,}
\end{equation}

For the growth rate, use the Thouless formula $\gamma(E)=\int\ln|E-E'|\,dN(E')-\mathbb{E}\ln t$, in which $\mathbb{E}\ln t=0$. Subtract $\int\ln|E'|\,dN=0$ and use the symmetry. With $|E|=e^{-\Lambda}$, $E'=e^{-x}$ and $v=x-\Lambda$,
\begin{equation}
\gamma(E)=\int_{-\infty}^{\infty}r(\Lambda+v)\,\ln\left|1-e^{2v}\right|dv .
\end{equation}
For $v>0$, $\ln|1-e^{2v}|=2v+\ln(1-e^{-2v})$; for $v<0$ it is $\ln(1-e^{-2|v|})$. The term $2v$ contributes, after integration by parts,
\begin{equation}
2\int_\Lambda^\infty(x-\Lambda)\,r(x)\,dx=2\int_\Lambda^\infty m(x)\,dx\sim\frac{s^2}{\Lambda}.
\end{equation}
In the remainder, $r=O(\Lambda^{-3})$ for $v>-\Lambda/2$, while $\int_{-\infty}^{\infty}|\ln(1-e^{-2|v|})|\,dv=\pi^2/6$, so this range gives $O(\Lambda^{-3})$. For $v<-\Lambda/2$ and large $\Lambda$ the logarithm is at most $2e^{-\Lambda}$ in magnitude and $\int r\,dv\le\frac12$, which gives at most $e^{-\Lambda}$. Thus
\begin{equation}
\boxed{\,\gamma(E)\sim\frac{s^2}{\bigl|\ln|E|\bigr|}\,}
\end{equation}

\textbf{Numerical illustration}

Take a model Peierls chain with an assumed hopping scale $t_0=$ 1 eV and dimerisations distributed uniformly on $[-w,w]$, with an assumed $w=$ 1.2. Premise 4 is taken as part of the model. The variance is
\begin{equation}
s^2=\int_{-w}^{w}\frac{\Delta^2}{2w}\,d\Delta=\frac{w^2}{3},
\end{equation}
which equals 0.480.

\emph{At the band centre.} After $2n=$ 1000 sites the root-mean-square value of $\ln|\psi_{2n}/\psi_0|$ is $\sqrt{2n}\,s=$ 21.9.

\emph{At $E=$ 0.001 meV.} Restoring the energy unit, $\Lambda=\ln(t_0/E)=$ 13.8. The leading asymptotic terms are:
\begin{itemize}
\item $N(E)-\frac12=s^2/(2\Lambda^2)=$ 0.00126 states per site, or 130 states between zero and $E$ in a chain of 100000 sites;
\item $\rho(E)=s^2/(E\Lambda^3)=$ 182 states per eV and site;
\item $\gamma(E)=s^2/\Lambda=$ 0.0347 per site, so $1/\gamma=$ 28.8 sites.
\end{itemize}